**Q:** When I scatter electrons from a nucleus, the rate at 180° falls with energy much faster than the Rutherford formula suggests. What is missing from that formula?

**A:** For relativistic electrons and a spinless nucleus that still acts as a point charge, the electron's spin. (At momentum transfers large enough to resolve the nucleus, its finite size also changes the rate, and a nucleus with spin also scatters through its magnetic moment; neither is treated here.) Take a fixed central potential, so that the electron's energy $E$ and momentum $p$ keep their magnitudes, and neglect radiation. With $\hbar=c=1$, the Hamiltonian is

$$H=\boldsymbol\alpha\cdot\mathbf p+\gamma^0m+U .$$

An electrostatic potential energy enters as $U=V(r)$ and is called a vector potential here, because it is the time component of a four-vector. For comparison, a Lorentz scalar adds to the mass: $U=\gamma^0S(r)$.

To first order in $U$ (first Born approximation), in unit volume, the matrix element is

$$M=\tilde U(q)\,u'^\dagger O\,u,\qquad O=1\ \text{or}\ \gamma^0 ,$$

where $\tilde U$ is the Fourier transform of $V$ or $S$, and $u^\dagger u=1$. The momentum transfer obeys $q^2=|\mathbf p'-\mathbf p|^2=2p^2(1-\cos\theta)$, so $q=2p\sin(\theta/2)$.

The number of final states per unit energy and solid angle is $p^2(dp/dE)/(2\pi)^3=pE/(8\pi^3)$, since $E^2=p^2+m^2$ gives $dp/dE=E/p$. The golden-rule rate divided by the incident flux $\beta=p/E$ is

$$\frac{d\sigma}{d\Omega}=2\pi|M|^2\,\frac{pE}{8\pi^3}\,\frac Ep=\frac{E^2}{4\pi^2}|\tilde U(q)|^2\,|u'^\dagger Ou|^2 .$$

The last factor holds the spin physics.

**Q:** How do I evaluate it without a page of traces?

**A:** Use helicity, the sign $h=\pm1$ of the spin along the motion. Let $\boldsymbol\sigma\cdot\mathbf p\,\chi_h=hp\,\chi_h$ and write $u_h=(a\chi_h,\,b\chi_h)$. The upper line of the free Dirac equation is $ma+hpb=Ea$. With $p=\sqrt{(E-m)(E+m)}$ and $1/h=h$,

$$b=h\,\frac{E-m}{p}\,a=h\sqrt{\frac{E-m}{E+m}}\;a .$$

Normalization, $a^2+b^2=a^2\,\dfrac{2E}{E+m}=1$, then gives

$$a=\sqrt{\frac{E+m}{2E}},\qquad b=h\sqrt{\frac{E-m}{2E}} .$$

In an overlap, the lower components contribute the product $h'h$. The matrix $\gamma^0$ reverses their sign:

$$u'^\dagger u=\chi'^\dagger\chi\left[\frac{E+m}{2E}+h'h\,\frac{E-m}{2E}\right],$$

$$u'^\dagger\gamma^0u=\chi'^\dagger\chi\left[\frac{E+m}{2E}-h'h\,\frac{E-m}{2E}\right].$$

The sum of the two fractions is $1$ and their difference is $m/E$. The brackets are therefore:

| | $h'=h$ | $h'=-h$ |
|---|---|---|
| vector | $1$ | $m/E$ |
| scalar | $m/E$ | $1$ |

At high energy the vector vertex preserves helicity and the scalar vertex reverses it.

**Q:** That is a statement about spin. Where does the angle come in?

**A:** Through $\chi'^\dagger\chi$. Let the beam run along $z$ and the scattered electron lie in the $xz$ plane. The spinors along the new direction are

$$\chi'_+=\begin{pmatrix}\cos(\theta/2)\\ \sin(\theta/2)\end{pmatrix},\qquad
\chi'_-=\begin{pmatrix}-\sin(\theta/2)\\ \cos(\theta/2)\end{pmatrix}.$$

Overlap with $\chi_+=(1,0)$ or $\chi_-=(0,1)$ gives $|\chi'^\dagger\chi|^2=\cos^2(\theta/2)$ for equal helicities and $\sin^2(\theta/2)$ for opposite ones. Both initial helicities give the same sum over final helicities, so an unpolarized beam has the spin factor

$$K_V=\cos^2\frac\theta2+\frac{m^2}{E^2}\sin^2\frac\theta2=1-\beta^2\sin^2\frac\theta2 ,$$

where I used $m^2/E^2=1-\beta^2$. For the scalar potential the mass factor moves to the other term:

$$K_S=\frac{m^2}{E^2}\cos^2\frac\theta2+\sin^2\frac\theta2=1-\beta^2\cos^2\frac\theta2 .$$

At 180° the vector factor is $m^2/E^2$; at 0° the scalar factor has that same value.

**Q:** The algebra gives a zero as $\beta\to1$. What forbids the process physically?

**A:** Two conservation requirements that cannot both be met. A plane wave along the $z$ axis does not depend on the azimuth, so it has $L_z=0$. An incoming electron of helicity $h$ thus has $J_z=h/2$. If it leaves along $-z$ with helicity $h'$, its spin along the fixed $z$ axis is $-h'/2$, and $L_z$ is again zero. A central potential conserves $J_z$, which requires $h'=-h$.

Exact backscattering must therefore reverse the helicity. The vector vertex does this with amplitude $m/E$, which disappears in the fast limit. In the forward direction $J_z=h'/2$, so the helicity must stay the same, and there the scalar vertex has the factor $m/E$.

**Q:** Slow electrons do come straight back. Does the argument survive at low speed?

**A:** Yes. For $\beta\to0$, $m/E\to1$ and every bracket in the table becomes $1$. The spin keeps its direction in space while the momentum turns around, and this reverses the helicity. Angular momentum permits that. Both spin factors tend to $1$, and the vector and scalar potentials scatter alike at this order.

**Q:** Give me the formula for a nucleus, and numbers.

**A:** For a point charge, $V=-Z\alpha/r$. I include a screening factor $e^{-\mu r}$ and remove it at the end. The angular integral of the Fourier transform leaves

$$\tilde V=-Z\alpha\,\frac{4\pi}{q}\int_0^\infty e^{-\mu r}\sin(qr)\,dr=-\frac{4\pi Z\alpha}{q^2+\mu^2}\ \longrightarrow\ -\frac{4\pi Z\alpha}{q^2}.$$

Inserting $q^4=16p^4\sin^4(\theta/2)$,

$$\frac{d\sigma}{d\Omega}=\frac{E^2}{4\pi^2}\,\frac{16\pi^2(Z\alpha)^2}{16p^4\sin^4(\theta/2)}\,K_V=\frac{(Z\alpha)^2E^2}{4p^4\sin^4(\theta/2)}\left(1-\beta^2\sin^2\frac\theta2\right).$$

Take carbon-12, whose nucleus has no spin. It has $Z=6$, so $Z\alpha=0.04378$. Take a kinetic energy of 10 MeV. Then $E=10.511$ MeV and $p=10.499$ MeV. Restoring $\hbar c=197.327$ MeV fm, the 180° cross section without the spin factor is

$$\left(\frac{197.327\times0.04378\times10.511}{2\times10.499^2}\right)^2\mathrm{fm^2/sr}=0.170\ \mathrm{fm^2/sr}.$$

The spin factor is $(0.5110/10.511)^2=0.00236$. The product is $4.0\times10^{-4}\ \mathrm{fm^2/sr}$, or 4.0 microbarn per steradian.

At 1 MeV the corresponding values are 10.4 fm²/sr without the spin factor and 1.19 fm²/sr with it. Between 1 and 10 MeV the first falls by a factor of about 61 and the second by about 3000. The additional factor of about 48 comes from spin. The backward suppression is thus relative to the formula without the spin factor, which itself decreases with energy.

A small interaction phase is enough to justify the first Born approximation. Potential energy times passage time is roughly $(Z\alpha/r)(r/\beta)=Z\alpha/\beta$, here 0.044. The point-charge model also needs a nuclear radius small compared with $\hbar c/q\approx9.4$ fm at 180°.

**Q:** My detector covers a few degrees. Will it see this minimum?

**A:** Put $\theta=\pi-\epsilon$. Then

$$K_V=1-\beta^2\cos^2\frac\epsilon2=\frac{m^2}{E^2}+\beta^2\sin^2\frac\epsilon2 .$$

For $p\ge m$, the factor reaches twice its minimum when $\beta\sin(\epsilon/2)=m/E$, that is, when $\sin(\epsilon/2)=m/p$. At 10 MeV this gives $\epsilon=5.6^\circ$. A detector reaching further from the axis collects many electrons that kept their helicity, and its average lies well above the 180° value.

**Q:** Would a scalar $1/r$ potential then leave a hole in the forward beam?

**A:** No. Its spin factor is small there, but $1/q^4$ grows faster. At 10 MeV and 1°, a scalar $1/r$ potential gives 0.0024 of the cross section of a vector one of equal strength. Yet its own cross section at 1° is still about $4\times10^5$ times that at 180°. Even for $m=0$, where $K_S=\sin^2(\theta/2)$, the product behaves as $1/\sin^2(\theta/2)$. Unless $\tilde S(q)$ itself vanishes as $q\to0$, a forward zero at first order needs $m=0$ and, since then $K_S=q^2/4p^2$, also $q\tilde S(q)\to0$ in that limit. The second condition is met whenever $\tilde S(0)$ is finite, as for a short range.

**Q:** All this is first order. Could a strong potential spoil the zeros?

**A:** The two cases differ. Consider short-range potentials and split the scattering state into the incident wave $\phi$ and a scattered part $\eta$. From $(E-H)(\phi+\eta)=0$ and $(E-H)\phi=-U\phi$ follows $\eta=(E-H+i0)^{-1}U\phi$, where $+i0$ selects outgoing waves. The source of these waves is $U(\phi+\eta)=T\phi$, with

$$T=U+U(E-H+i0)^{-1}U .$$

$T$ replaces $U$ in the matrix element, with no expansion in its strength.

Now use $\gamma^5$, which exchanges upper and lower components. It commutes with $\boldsymbol\alpha$ and anticommutes with $\gamma^0$, so $\gamma^5H\gamma^5$ is $H$ with $m\to-m$, $S\to-S$ and $V$ unchanged. Changing the sign of $m$ exchanges the two square roots in $u_h$, hence $\gamma^5u_h(m)=h\,u_h(-m)$. Inserting $(\gamma^5)^2=1$ on both sides of $T$ gives

$$T_{h'h}(m,S,V)=h'h\,T_{h'h}(-m,-S,V).$$

For a vector potential ($S=0$), the flip amplitude is odd in $m$. It vanishes at $m=0$ for any strength. Since $J_z$ permits only flip at 180°, the backward zero is exact there. A small mass restores an amplitude proportional to $m$, if its linear coefficient is nonzero, and a cross section proportional to $m^2$.

A Gaussian well $V=-(1.5/a)e^{-r^2/a^2}$ with $pa=1$ shows this beyond Born. For $m=0$ the cross section is $3.41\,a^2$/sr at 0° and zero to numerical accuracy at 180°. Raising $ma$ from 0.02 to 0.04 multiplies the backward value by 3.999.

**Q:** And the scalar zero?

**A:** At $m=0$ and $V=0$, the same relation makes the flip amplitude odd in $S$ and the non-flip amplitude even. Forward scattering, which must be non-flip, can therefore begin at order $S^2$.

This term is indeed present. Define $f=-(E/2\pi)T$, so that $|f|^2=d\sigma/d\Omega$. The second-order forward term is $T^{(2)}=\sum_n|M_n|^2/(E-E_n+i0)$. The imaginary part of $1/(x+i0)$ is $-\pi\delta(x)$, so

$$\mathrm{Im}f(0)=\frac E{2\pi}\,\pi\sum_n|M_n|^2\delta(E-E_n)=\frac E{2\pi}\,\frac{\beta\sigma}2=\frac{p\sigma}{4\pi}.$$

The middle step uses the golden rule, $2\pi\sum_n|M_n|^2\delta(E-E_n)=\beta\sigma$, with $\sigma$ the first-order total cross section. If anything scatters at all, the forward amplitude is nonzero.

For $S=(s/a)e^{-r^2/a^2}$ and $pa=1$, doubling $s$ from 0.02 to 0.04 multiplies the forward cross section by 15.99 and the backward one by 3.999, as expected for $S^4$ and $S^2$. At $s=1.5$ they are 0.041 and 0.137 $a^2$/sr, so the zero is filled: the forward value is about 0.3 of the backward one, against $5\times10^{-5}$ at $s=0.02$. At this strength forward scattering is thus still weaker than backward scattering. For comparison, the first-order factor $|\tilde S(q)|^2\propto e^{-q^2a^2/2}$ without the spin factor would favour the forward direction by $e^2\approx7$. The numerical check obtains these values from phase shifts of the radial Dirac equation, without the Born approximation.

## Numerical output

The Python program itself is not reproduced here. It printed:

```
electron rest energy = 0.510999 MeV
hbar c = 197.3270 MeV fm
Z = 6, Z*alpha = 0.043784
Coulomb, 180 deg; sections in fm^2/sr
T (MeV)  beta      (m/E)^2    no spin factor  full Born
0.01     0.194986  0.961981   4.7562e+04      4.5754e+04
0.1      0.548221  0.699454   5.5340e+02      3.8708e+02
1        0.941079  0.114370   1.0421e+01      1.1919e+00
10       0.998818  0.002363   1.6971e-01      4.0111e-04
T = 10 MeV: E = 10.510999 MeV, p = 10.498570 MeV/c
m/E at 10 MeV = 0.048616
spin factors at 10 MeV: angle (deg), vector, scalar
   0  1.000000  0.002363
  60  0.750591  0.251773
  90  0.501182  0.501182
 120  0.251773  0.750591
 180  0.002363  1.000000
dip: factor doubles 5.580 deg from 180 deg
1/r potentials of equal strength at 10 MeV:
scalar/vector section at 1 deg = 0.002440
scalar section, 1 deg / 180 deg = 4.207e+05
Gaussian model, range a, p*a = 1; sections in a^2/sr
weak-potential check: m*a = 0.7, strength*a = 0.001
largest relative Born deviation = 8.99e-04
massless, vector strength*a = -1.5:
section at 0 deg = 3.41175
section at 90 deg = 0.90931
section at 180 deg = 7.6e-33 (numerical zero)
m*a = 0.02: section at 180 deg = 3.4118e-04
m*a = 0.04: section at 180 deg = 1.3643e-03
ratio on doubling m = 3.9987
massless, scalar potential:
strength*a = 0.02: 0 deg 2.2014e-09, 180 deg 4.2512e-05
strength*a = 0.04: 0 deg 3.5210e-08, 180 deg 1.6999e-04
ratio on doubling S, 0 deg = 15.9946
ratio on doubling S, 180 deg = 3.9986
Im f(0) at S*a = 0.02: 4.66496e-05 a
p*sigma_Born/(4 pi) = 4.66522e-05 a
strength*a = 1.5: 0 deg 0.04066, 180 deg 0.13747
all tests passed
```
